# LO-phonon-limited mobility of GaAs from the band-bottom rate

## The problem

Estimate the electron mobility of GaAs at 300 K when longitudinal optical (LO) phonons are the only scatterers. Take a Fröhlich constant $\alpha=0.07$, a band mass $m=0.067\,m_e$ and an LO phonon energy $\hbar\omega=36$ meV. Use the scattering rate of an electron at the bottom of the band, and then judge how far that one rate can represent all thermal electrons.

The band is isotropic and parabolic, $E=\hbar^2k^2/2m$, and the phonon branch has no dispersion. The coupling is weak enough for the golden rule, the electrons are non-degenerate, the phonons stay in equilibrium, and the field is low. Here $\omega$ is an angular frequency and $e>0$.

## A tempting solution

**The coupling.** A static charge displaces the polar lattice. Write the interaction as $\sum_{\mathbf q}g_{\mathbf q}\rho_{\mathbf q}(a_{\mathbf q}+a^\dagger_{-\mathbf q})$, where $\rho_{\mathbf q}=\sum_j e^{i\mathbf q\cdot\mathbf r_j}$. Completing the square lowers the energy by $\sum_{\mathbf q}|g_{\mathbf q}|^2|\rho_{\mathbf q}|^2/\hbar\omega$. For two charges, the cross term gives each $\mathbf q$ the interaction $-2|g_{\mathbf q}|^2/\hbar\omega$.

This must be the lattice part of the screened Coulomb interaction, that is, the static value minus the value with electronic screening alone:

$$-\frac{2|g_{\mathbf q}|^2}{\hbar\omega}=\frac{e^2}{\varepsilon_0Vq^2}\left(\frac1{\varepsilon_s}-\frac1{\varepsilon_\infty}\right).$$

Hence

$$V|g_{\mathbf q}|^2=\frac{e^2\hbar\omega}{2\varepsilon_0q^2}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

Density functional perturbation theory supplies the ingredients: $\varepsilon_\infty$, and the Born charges and phonon frequencies that fix $\varepsilon_s$. They are gathered in

$$\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega}}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

Let $q_0=\sqrt{2m\omega/\hbar}$ be the wave number at which the kinetic energy equals $\hbar\omega$. Solving the definition of $\alpha$ for the dielectric factor gives $V|g_{\mathbf q}|^2q^2=2\pi\alpha\hbar^2\omega\sqrt{2\hbar\omega/m}$. Since $\sqrt{2\hbar\omega/m}=\hbar q_0/m$ and $\hbar^2/m=2\hbar\omega/q_0^2$, this becomes

$$V|g_{\mathbf q}|^2=\frac{4\pi\alpha(\hbar\omega)^2}{q_0\,q^2}.$$

**The rate.** Let $\kappa=k/q_0$, so that $E=\hbar\omega\kappa^2$. An electron that absorbs a phonon ends at $\kappa'=\sqrt{\kappa^2+1}$. With $n=1/(e^x-1)$ and $x=\hbar\omega/k_BT$, the golden rule reads

$$\Gamma_{\rm abs}=\frac{2\pi}{\hbar}n\int\frac{d^3k'}{(2\pi)^3}\,V|g_{\mathbf k'-\mathbf k}|^2\,\delta(E'-E-\hbar\omega).$$

In reduced variables the powers of $q_0$ cancel, and the delta function contributes $1/\hbar\omega$. The azimuth gives $2\pi$, and the radial integral is $\int\kappa'^2d\kappa'\,\delta(\kappa'^2-\kappa^2-1)=\kappa'/2$. The numerical factor is $2\pi\cdot4\pi\cdot2\pi/(2\pi)^3=2$. With $c$ the cosine of the scattering angle,

$$\Gamma_{\rm abs}=2\alpha\omega n\;\frac{\kappa'}2\int_{-1}^1\frac{dc}{\kappa^2+\kappa'^2-2\kappa\kappa'c}.$$

At the band bottom $\kappa=0$ and $\kappa'=1$. The integral is 2, so $\Gamma_{\rm abs}=2\alpha\omega n$. Emission is impossible there, because the electron has no energy to give.

**The momentum loss.** Mobility concerns momentum, so it seems right to ask how much momentum survives an absorption. For small $\kappa$ the integrand is approximately $1+2\kappa c$. The isotropic part carries no mean momentum, and the second part gives

$$\langle\kappa'c\rangle=\frac12\int_{-1}^1c\,(1+2\kappa c)\,dc=\frac{2\kappa}3 .$$

Two thirds of the initial momentum survives, because the factor $1/q^2$ favours small deflections. The momentum would then relax at one third of the rate, $\tfrac23\alpha\omega n$, and the mobility would be $3e/(2\alpha\omega nm)$. With the given data this is about 31,000 cm²/(V s).

## Where it fails

The integrals are right. The fault is to treat the momentum left after an absorption as if it went on carrying current for as long as the original momentum would have done. The electron is now above the phonon energy and can emit. What counts is the current it carries from then on, and this requires the Boltzmann equation.

Let a force $F$ act along $z$. Write the distribution as $f=f_0[1+G\varphi(\kappa)\cos\theta]$, where $f_0$ is the Maxwell distribution and $G$ is a constant proportional to $F$. To first order in $F$ the driving term is $F\,\partial f_0/\partial(\hbar k_z)=-f_0Fv_z/k_BT$. Detailed balance, $f_0W_{\mathbf k\mathbf k'}=f_0'W_{\mathbf k'\mathbf k}$, turns the collision term into

$$-f_0\,G\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\left[\varphi(\kappa)\cos\theta-\varphi(\kappa')\cos\theta'\right].$$

Averaging over the azimuth about $\mathbf k$ replaces $\cos\theta'$ by $c\cos\theta$. Measure rates in units of $2\alpha\omega$, use $v_z=\hbar q_0\kappa\cos\theta/m$, and choose $G=F\hbar q_0/(2\alpha\omega\,m\,k_BT)$. With $\kappa_\pm=\sqrt{\kappa^2\pm1}$, the steady state obeys

$$[nA(\kappa)+(n+1)B(\kappa)]\varphi(\kappa)-nP(\kappa,\kappa_+)\varphi(\kappa_+)-(n+1)P(\kappa,\kappa_-)\varphi(\kappa_-)=\kappa .\tag{1}$$

The terms with $B$ and $\kappa_-$ are absent for $\kappa<1$. Here $A$ and $B$ are the out-rates for absorption and emission without their phonon factors, and $P$ is the same angular integral weighted with $c$.

To evaluate them, set $a=\kappa^2+\kappa'^2$, $b=2\kappa\kappa'$ and

$$L=\ln\frac{a+b}{a-b}=2\ln\frac{\kappa+\kappa'}{|\kappa-\kappa'|}.$$

Since $\int_{-1}^1dc/(a-bc)=L/b$, the out-rate is $(\kappa'/2)(L/b)=L/4\kappa$. For absorption $(\kappa'-\kappa)(\kappa'+\kappa)=1$, so $L=4\ln(\kappa+\kappa')=4\,{\rm arcsinh}\,\kappa$. For emission $(\kappa-\kappa')(\kappa+\kappa')=1$, so $L=4\,{\rm arccosh}\,\kappa$. Therefore

$$A=\frac{{\rm arcsinh}\,\kappa}{\kappa},\qquad B=\frac{{\rm arccosh}\,\kappa}{\kappa}.$$

For the weighted integral, write $c=[a-(a-bc)]/b$. This gives

$$P(\kappa,\kappa')=\frac{\kappa'}{2}\left(\frac{aL}{b^2}-\frac2b\right)=\frac1{4\kappa}\left(\frac{aL}b-2\right).$$

When $t=b/a$ is small, $L\approx2t+2t^3/3$ and $P\approx t^2/6\kappa$.

The tempting argument can now be located in (1). Near the bottom $A\approx1$, $\kappa_+\approx1$, $t\approx2\kappa$ and $P(\kappa,\kappa_+)\approx2\kappa/3$. If $\varphi$ were proportional to $\kappa$, then $\varphi(\kappa_+)=\varphi(\kappa)/\kappa$, and the left side would be $n\varphi(\kappa)(1-\tfrac23)$. The factor of three thus rests on one relaxation time shared by the band bottom and the level $\hbar\omega$ above it.

That assumption fails at low temperature, where $n\ll1$. In the equation for the upper level, the emission rate is $B(\kappa_+)={\rm arcsinh}(\kappa)/\kappa_+\approx\kappa$, and the return kernel is $P(\kappa_+,\kappa)\approx(2\kappa)^2/6=2\kappa^2/3$. Absorption from this level is smaller by a factor of order $n/\kappa$. The driving term is also negligible, because $\varphi(\kappa)$ near the bottom is of order $\kappa/n$. What remains is

$$\kappa\,\varphi(\kappa_+)=\frac{2\kappa^2}3\varphi(\kappa)\quad\Rightarrow\quad\varphi(\kappa_+)=\frac{2\kappa}3\varphi(\kappa).\tag{2}$$

The assumed value was $\varphi(\kappa)/\kappa$. The true one is smaller by the factor $2\kappa^2/3$, which is of order $k_BT/\hbar\omega$ for a thermal electron. The excited electron emits long before it could absorb again, and it comes back with almost no memory of its direction. The out-rate is then the correct relaxation rate.

## The right estimate

With the in-scattering term gone, (1) gives $\varphi=\kappa/n$ near the bottom. To convert $\varphi$ into a mobility, let $\langle\ \rangle$ be the average over the Maxwell distribution. The drift velocity is $\langle v_zG\varphi\cos\theta\rangle=(\hbar q_0/m)\,G\,\langle\kappa\varphi\rangle/3$. Insert $G$, and use $\hbar^2q_0^2/m=2\hbar\omega$ and $\langle\kappa^2\rangle=3k_BT/2\hbar\omega$:

$$\mu=\frac em\,\frac1{2\alpha\omega}\,\frac{\langle\kappa\varphi\rangle}{\langle\kappa^2\rangle}.\tag{3}$$

For $\varphi=\kappa/n$ this becomes

$$\mu_0=\frac{e}{2\alpha\omega n\,m}.$$

At 300 K, $k_BT=25.85$ meV, so $x=36/25.85=1.393$ and $n=1/(e^{1.393}-1)=0.331$. The phonon energy corresponds to $\omega=5.47\times10^{13}$ s⁻¹. Then

$$\frac1{\tau_0}=2(0.07)(5.47\times10^{13}\ {\rm s^{-1}})(0.331)=2.53\times10^{12}\ {\rm s^{-1}},$$

or $\tau_0=0.395$ ps, and

$$\mu_0=\frac{(1.602\times10^{-19}\ {\rm C})(3.95\times10^{-13}\ {\rm s})}{0.067\,(9.109\times10^{-31}\ {\rm kg})}=1.04\ {\rm m^2/(V\,s)}.$$

The estimate is $\mu_0\approx10{,}400$ cm²/(V s), roughly 10,000.

The formula shows what the estimate depends on. At fixed $\alpha$ it varies as $1/m$. At fixed dielectric constants $\alpha$ itself grows as $\sqrt m$, so $\mu_0$ varies as $m^{-3/2}$. Rough values $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$ give $\alpha=0.072$, close to the value used. Because $\alpha$ contains the small difference of two inverse dielectric constants, a modest error in either of them matters.

## The next order at low temperature

The leading correction shows how the limit is approached. Near the bottom $A\approx1-\kappa^2/6$. Inserting (2) into (1) gives

$$n\left[1-\frac{\kappa^2}6-\frac{2\kappa}3\cdot\frac{2\kappa}3\right]\varphi=\kappa,$$

$$\varphi\approx\frac\kappa n\left(1+\frac{\kappa^2}6+\frac{4\kappa^2}9\right)=\frac\kappa n\left(1+\frac{11}{18}\kappa^2\right).$$

The Maxwell weight $\kappa^2e^{-x\kappa^2}d\kappa$ gives $\langle\kappa^2\rangle=3/2x$ and $\langle\kappa^4\rangle=15/4x^2$, whose ratio is $5/2x$. Hence

$$\frac\mu{\mu_0}\approx1+\frac{11}{18}\cdot\frac5{2x}=1+\frac{55}{36\,x}.$$

Both corrections raise the mobility: absorption weakens slightly with energy, and a little direction is remembered. At $x=40$, which is 10.4 K for this phonon, the formula gives 1.038. A numerical solution of (1), described below, gives 1.037. At $x=20$, or 20.9 K, the two values are 1.076 and 1.073. These are properties of the LO model; in a real crystal at such temperatures other scatterers take over.

## How good is it at 300 K?

At 300 K the expansion has no authority, since $x$ is only 1.4. In a Maxwell distribution 43% of the electrons lie above the phonon energy and can emit at once. Equation (1) must be solved as it stands.

It couples only energies that differ by whole phonons. For each starting energy between 0 and $\hbar\omega$ it is therefore a tridiagonal set of linear equations, cut off where the Maxwell factor is negligible. Solving these sets and integrating over the starting energy by Gauss–Legendre quadrature gives, through (3):

- full solution: 9,900 cm²/(V s);
- in-scattering dropped, so that $\varphi=\kappa/[nA+(n+1)B]$: 5,600 cm²/(V s).

The band-bottom estimate lies 5% above the full solution of the same model. The second value shows that this agreement is partly a cancellation. Counting emission as pure loss nearly halves the mobility relative to $\mu_0$. Restoring the forward-directed in-scattering brings most of it back.

The ratio $\mu/\mu_0$ is above one at low temperature and 0.96 at 300 K, so it passes through one in between. The 5% should not be carried over to another polar semiconductor or another temperature without solving (1) again.

The comparison also bears on first-principles work. A relaxation-time calculation that uses the electron's lifetime, taken from the imaginary part of its self-energy, corresponds to the second value. In this model it falls 44% below the full solution, although both use the same coupling.

A bound from below needs no solution of (1). Write (1) as $C\varphi=\kappa$. By detailed balance $C$ is symmetric under the Maxwell average. It is also non-negative, because $\langle\psi C\psi\rangle$ is a sum of squared differences of $\psi\cos\theta$ between initial and final states with positive weights. For any trial function $\psi$ the Schwarz inequality then gives

$$\langle\kappa\psi\rangle^2=\langle\psi C\varphi\rangle^2\le\langle\psi C\psi\rangle\langle\varphi C\varphi\rangle=\langle\psi C\psi\rangle\langle\kappa\varphi\rangle .\tag{4}$$

The choice $\psi=\kappa$, a Maxwell distribution shifted as a whole, gives $\mu\ge7{,}900$ cm²/(V s) at 300 K. This is the shared relaxation time of the tempting solution, but now with the momentum balance taken over all electrons and with emission included. The 31,000 came from applying it to absorption at the band bottom alone.

## Setting the model beside real GaAs

The mobility of pure GaAs at room temperature is roughly 8,000 to 9,000 cm²/(V s), so the LO model has the right size and lies somewhat high. Real samples break the assumption of a single scatterer. Three elastic mechanisms can be added to the diagonal of (1) through their momentum relaxation rate

$$\frac1\tau=\frac{2\pi}\hbar\,\frac{mk}{2\pi^2\hbar^2}\,\frac12\int_{-1}^1(1-c)\,V|M_q|^2\,dc .$$

Here $mk/2\pi^2\hbar^2$ is the density of states per spin and volume. With $\varepsilon=\varepsilon_s\varepsilon_0$, the squared matrix elements are as follows.

- Acoustic strain: $V|M_q|^2=D^2k_BT/C_{\rm el}$, because equipartition gives a strain mode the variance $k_BT/C_{\rm el}V$. Rough values are $D=7$ eV and $C_{\rm el}=140$ GPa.
- Piezoelectric field of the acoustic waves, longitudinal and transverse: $K^2e^2k_BT/\varepsilon q^2$, with a rough direction-averaged $K^2=0.003$.
- Ionized donors of density $N=10^{16}$ cm⁻³: $N[e^2/\varepsilon(q^2+q_D^2)]^2$, with $q_D^2=Ne^2/\varepsilon k_BT$.

Alone, they would limit the mobility to about $1.5\times10^5$, $3.6\times10^5$ and $1.8\times10^5$ cm²/(V s). With the LO phonons and the two acoustic mechanisms, the solution of (1) gives 8,900 cm²/(V s), the value to compare with pure GaAs. With the donors as well it gives 7,500 cm²/(V s), which is 24% below the LO value. These are drift mobilities, while measured values are usually Hall mobilities. In this model the ratio of the two is $\langle\varphi^2\rangle\langle\kappa^2\rangle/\langle\kappa\varphi\rangle^2$, about 1.17 with LO and acoustic scattering, so the 8,900 corresponds to a Hall mobility near 10,400 cm²/(V s). The comparison with measurement is therefore one of size only.

Adding reciprocal mobilities would have given

$$\left(\frac1{9{,}900}+\frac1{150{,}000}+\frac1{364{,}000}+\frac1{182{,}000}\right)^{-1}\approx8{,}600\ {\rm cm^2/(V\,s)}.$$

That the true value is lower follows from (4). Let $C=\sum_iC_i$, and let $\varphi_i$ solve the problem with mechanism $i$ alone. Then

$$\frac1{\langle\kappa\varphi\rangle}=\sum_i\frac{\langle\varphi C_i\varphi\rangle}{\langle\kappa\varphi\rangle^2}\ge\sum_i\frac1{\langle\kappa\varphi_i\rangle}.$$

Within this model the sum of reciprocals therefore gives an upper bound on the mobility. Equality requires all mechanisms to favour the same energy profile $\varphi$, which they do not.

The band is also not quite parabolic. If $E(1+\beta E)=\hbar^2k^2/2m$, differentiation gives $v=\hbar k/[m(1+2\beta E)]$. The two-band estimate $\beta=(1-m/m_e)^2/E_g$, with a rough gap $E_g=1.42$ eV, makes the velocity mass 8% larger at $E=2.5\,k_BT$, the mean energy in the weight of (3) if $\varphi$ is taken proportional to $\kappa$. This points to a lower mobility, but the change in the scattering rates has not been included.

The remaining assumptions hold reasonably well for these numbers. The level width is $\hbar/\tau_0=1.7$ meV at the band bottom. It is larger for electrons that can emit, up to 5.7 meV, which is still only about a fifth of $k_BT$. At $10^{16}$ cm⁻³ the electron density is 2% of the effective density of states, so the gas is non-degenerate. The plasmon energy, 4.3 meV, is far below 36 meV, so free carriers hardly screen the LO field. At much higher doping both statements fail.

The low-field condition has a scale too. The thermal speed $\sqrt{3k_BT/m}=4.5\times10^7$ cm/s would be reached by $\mu_0F$ at $F=4.4$ kV/cm. The mobility found here is meant for fields well below that. Heating sets in earlier than this scale suggests. If the electrons keep a Maxwell distribution with a temperature of their own, balancing the power $e\mu F^2$ against the net LO phonon emission puts them 10% above the lattice temperature already at about 1 kV/cm. With this heated distribution in place of $f_0$, the LO mobility is about 4% lower at that field and about 10% lower at 2 kV/cm. The picture ends soon after. The balance gives twice the lattice temperature at 3 kV/cm, and the field it can sustain levels off near 3.6 kV/cm. In a parabolic band with LO phonons alone the fast electrons run away at such fields, and in real GaAs they transfer to the heavier L valleys about 0.3 eV higher, which this model leaves out. The Maxwell distribution in (1) is itself an assumption. Dispersionless LO phonons connect only energies that differ by whole phonons, so other processes, such as acoustic scattering or collisions between electrons, must restore equilibrium among the different starting energies faster than the field disturbs it. Acoustic scattering is nearly elastic: with the values above it exchanges energy over several nanoseconds, and it keeps up with the field only below roughly 10 V/cm. Where nothing restores the Maxwell form, the LO mobility falls earlier than the heated-Maxwell figures suggest, by about 5% at 0.3 kV/cm and about 11% at 1 kV/cm.
